# Time-Step Limit for Explicit Biharmonic Smoothing of Ion-Eroded Surfaces: test program

```python
"""
Result under test: forward Euler for dh/dt = -B * biharmonic(h), with the
13-point biharmonic on a periodic square grid of spacing a, lets no mode grow
if and only if dt <= a^4/(32 B) (even number of points per side).
h: surface height (nm), B: smoothing coefficient (nm^4/s), a: spacing (nm),
nu: curvature-instability coefficient (nm^2/s), dt: time step (s).
Independent road: eigenvalues of explicitly assembled matrices, direct time
stepping, and a Fourier evaluation of the full nonlinear surface diffusion.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

a = 1.0
B = 100.0
limit = a**4 / (32 * B)


def periodic_matrix(stencil, n):
    """Dense matrix of a stencil on an n by n periodic grid."""
    matrix = np.zeros((n * n, n * n))
    for i in range(n):
        for j in range(n):
            for (di, dj), weight in stencil.items():
                matrix[i * n + j, ((i + di) % n) * n + (j + dj) % n] += weight
    return matrix


near = [(1, 0), (-1, 0), (0, 1), (0, -1)]
diagonal = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
far = [(2, 0), (-2, 0), (0, 2), (0, -2)]
five_point = {(0, 0): -4 / a**2, **{p: 1 / a**2 for p in near}}
thirteen_point = {(0, 0): 20 / a**4, **{p: -8 / a**4 for p in near},
                  **{p: 2 / a**4 for p in diagonal},
                  **{p: 1 / a**4 for p in far}}
nine_point = {(0, 0): -20 / (6 * a**2), **{p: 4 / (6 * a**2) for p in near},
              **{p: 1 / (6 * a**2) for p in diagonal}}

# The stencil reproduces the biharmonic of fourth-degree polynomials.
x0, y0 = 0.7, -1.3
for poly, exact in [(lambda x, y: x**4, 24.0), (lambda x, y: x**2 * y**2, 8.0),
                    (lambda x, y: x**3 * y, 0.0)]:
    value = sum(w * poly(x0 + i * a, y0 + j * a)
                for (i, j), w in thirteen_point.items())
    assert abs(value - exact) < 1e-9

# Largest eigenvalue, its pattern, and the resulting time-step limit.
n_even, n_odd = 12, 11
lap = periodic_matrix(five_point, n_even)
bih = periodic_matrix(thirteen_point, n_even)
assert np.allclose(lap @ lap, bih)
values, vectors = np.linalg.eigh(bih)
mu_max = values[-1]
limit_matrix = 2 / (B * mu_max)
assert abs(limit_matrix / limit - 1) < 1e-10
ii, jj = np.indices((n_even, n_even))
checker = ((-1.0) ** (ii + jj)).ravel() / n_even
overlap = abs(vectors[:, -1] @ checker)
assert abs(overlap - 1) < 1e-8

# All eigenvalues against the grid-wave formula.
q = 2 * np.pi * np.arange(n_even) / n_even
wave_L = 4 / a**2 * (np.sin(q[:, None] / 2)**2 + np.sin(q[None, :] / 2)**2)
assert np.allclose(np.sort((wave_L**2).ravel()), values, atol=1e-9)

# Odd grid and one dimension.
mu_odd = np.linalg.eigvalsh(periodic_matrix(thirteen_point, n_odd))[-1]
assert abs(mu_odd - 64 * np.cos(np.pi / (2 * n_odd))**4 / a**4) < 1e-9
limit_odd = 2 / (B * mu_odd)
identity = np.eye(n_even)
second = (np.roll(identity, 1, 0) + np.roll(identity, -1, 0)
          - 2 * identity) / a**2
limit_1d = 2 / (B * np.linalg.eigvalsh(second @ second)[-1])
assert abs(limit_1d / (a**4 / (8 * B)) - 1) < 1e-10

# Other discretizations of the same operator.
lap9 = periodic_matrix(nine_point, n_even)
limit_nine = 2 / (B * np.linalg.eigvalsh(lap9 @ lap9)[-1])
kgrid = 2 * np.pi * np.fft.fftfreq(n_even, a)
limit_fourier = 2 / (B * np.max((kgrid[:, None]**2 + kgrid[None, :]**2)**2))
assert limit_fourier < limit < limit_nine

# Ion-erosion example: nu is chosen to give the stated ripple wavelength.
wavelength = 40.0
k_ripple = 2 * np.pi / wavelength
nu = 2 * B * k_ripple**2
best = minimize_scalar(lambda k: -(nu * k**2 - B * k**4),
                       bounds=(0.01, 0.3), method="bounded",
                       options={"xatol": 1e-10})
assert abs(2 * np.pi / best.x - wavelength) < 1e-3
growth_time = -1 / best.fun
rates = np.linalg.eigvalsh(-nu * lap - B * bih)
limit_nu = 2 / (-rates[0])
assert abs(limit_nu / (2 / (64 * B / a**4 - 8 * nu / a**2)) - 1) < 1e-10

# Direct time stepping on both sides of the limit.
n_run, steps = 40, 400
ix, iy = np.indices((n_run, n_run))
pattern = (-1.0) ** (ix + iy)
ripple = np.cos(k_ripple * a * ix)
seed = 1e-6


def laplacian(field):
    return (np.roll(field, 1, 0) + np.roll(field, -1, 0)
            + np.roll(field, 1, 1) + np.roll(field, -1, 1)
            - 4 * field) / a**2


runs = []
for dt in (0.31e-3, 0.32e-3):
    height = ripple + seed * pattern
    for _ in range(steps):
        height = height - dt * B * laplacian(laplacian(height))
    checker_end = abs(np.mean(height * pattern))
    ripple_end = 2 * np.mean(height * ripple)
    factor = 1 - 64 * B * dt / a**4
    assert abs(checker_end / (seed * abs(factor)**steps) - 1) < 1e-5
    runs.append((dt, factor, checker_end, ripple_end))
assert runs[0][2] < seed < runs[1][2]

# Accuracy of the grid at the ripple wavelength.
grid_rate = 2 * np.mean(ripple * laplacian(laplacian(ripple)))
grid_error = grid_rate / k_ripple**4 - 1
assert abs(grid_error + (k_ripple * a)**2 / 6) < 1e-4

# Full surface diffusion linearized numerically about a tilted plane.
slope = 0.3
g = 1 + slope**2
m = 32
grid = 2 * np.pi * np.arange(m) / m
X, Y = np.meshgrid(grid, grid, indexing="ij")
freq = np.fft.fftfreq(m, 1 / m)
freq[m // 2] = 0.0


def derivative(field, axis):
    k = freq[:, None] if axis == 0 else freq[None, :]
    return np.fft.ifft2(1j * k * np.fft.fft2(field)).real


def surface_diffusion(bump):
    """dh/dt for B = 1 and h = slope*x + bump, from the full geometry."""
    px, py = slope + derivative(bump, 0), derivative(bump, 1)
    metric = 1 + px**2 + py**2
    root = np.sqrt(metric)
    curvature = derivative(px / root, 0) + derivative(py / root, 1)
    cx, cy = derivative(curvature, 0), derivative(curvature, 1)
    along = (px * cx + py * cy) / metric
    return -(derivative(root * (cx - px * along), 0)
             + derivative(root * (cy - py * along), 1))


bump = np.cos(2 * X + 3 * Y)
eps = 1e-4
response = (surface_diffusion(eps * bump)
            - surface_diffusion(-eps * bump)) / (2 * eps)
expected = -(2**2 / g + 3**2)**2 * bump
assert np.max(abs(response - expected)) < 1e-4 * np.max(abs(expected))
tilted = np.kron(second, identity) / g + np.kron(identity, second)
limit_tilt = 2 / (B * np.linalg.eigvalsh(tilted @ tilted)[-1])
assert abs(limit_tilt / (2 * a**4 / (B * (4 / g + 4)**2)) - 1) < 1e-10

# Drift from slope-dependent erosion, and Euler's false growth of it.
# The wave k^2 = nu/B is neutral only on a flat surface. The weaker smoothing
# on the tilt, which makes it really grow at about 0.039 1/s, is left out here.
nonlinear = 1.0
drift_ratio = (nonlinear * slope / a) / (B * mu_max)
k_neutral = np.sqrt(nu / B)
drift_rate = nonlinear * slope * k_neutral
false_growth = np.log1p((drift_rate * limit)**2) / (2 * limit)
assert false_growth * growth_time < 1e-3

# Thermally activated smoothing: B proportional to exp(-E/kT)/T.
T, rise, barrier = 600.0, 10.0, 1.0
kB = constants.k / constants.e
B_ratio = (np.exp(-barrier / (kB * (T + rise))) / (T + rise)
           / (np.exp(-barrier / (kB * T)) / T))
limit_hot = limit / B_ratio

duration = 600.0
print(f"grid spacing a = {a:.1f} nm")
print(f"smoothing coefficient B = {B:.0f} nm^4/s")
print(f"largest biharmonic eigenvalue = {mu_max:.4f} nm^-4")
print(f"fastest smoothing rate = {B * mu_max:.1f} 1/s")
print(f"checkerboard overlap of top mode = {overlap:.6f}")
print(f"limit from matrix = {limit_matrix * 1e3:.4f} ms")
print(f"limit from formula = {limit * 1e3:.4f} ms")
print(f"limit, odd grid with {n_odd} points per side = {limit_odd * 1e3:.4f} ms")
print(f"limit in one dimension = {limit_1d * 1e3:.4f} ms")
print(f"limit, squared nine-point Laplacian = {limit_nine * 1e3:.4f} ms")
print(f"limit, Fourier biharmonic with Nyquist modes kept = {limit_fourier * 1e3:.4f} ms")
for spacing in (0.5, 2.0):
    print(f"limit at spacing {spacing:.1f} nm = "
          f"{spacing**4 / (32 * B) * 1e3:.4f} ms")
print(f"ripple wavelength = {wavelength:.0f} nm")
print(f"curvature coefficient nu = {nu:.3f} nm^2/s")
print(f"ripple amplitude growth time = {growth_time:.2f} s")
print(f"erosion time = {duration:.0f} s")
print(f"Euler steps at the limit = {duration / limit:.3e}")
print(f"test run: steps = {steps}, start ripple = 1 nm")
print(f"test run: start checkerboard = {seed:.1e} nm")
for dt, factor, checker_end, ripple_end in runs:
    print(f"dt = {dt * 1e3:.2f} ms: checkerboard factor = {factor:.4f}")
    print(f"  final checkerboard = {checker_end:.3e} nm")
    print(f"  final ripple = {ripple_end:.4f} nm")
print(f"grid error of ripple smoothing rate = {grid_error * 100:.3f} %")
print(f"limit with curvature instability = {limit_nu * 1e3:.4f} ms")
print(f"surface slope = {slope:.1f}")
print(f"limit on uniform tilt, compact second differences = {limit_tilt * 1e3:.4f} ms")
print(f"nonlinear coefficient = {nonlinear:.1f} nm/s")
print(f"largest drift rate / smoothing rate = {drift_ratio:.2e}")
print(f"false growth rate from drift, tilt effect on smoothing ignored = {false_growth:.2e} 1/s")
print(f"base temperature = {T:.0f} K, rise = {rise:.0f} K")
print(f"thermal barrier = {barrier:.1f} eV")
print(f"B ratio after temperature rise = {B_ratio:.3f}")
print(f"limit after temperature rise = {limit_hot * 1e3:.4f} ms")
print("finished without a failed check")
```

Running it gives:

```
grid spacing a = 1.0 nm
smoothing coefficient B = 100 nm^4/s
largest biharmonic eigenvalue = 64.0000 nm^-4
fastest smoothing rate = 6400.0 1/s
checkerboard overlap of top mode = 1.000000
limit from matrix = 0.3125 ms
limit from formula = 0.3125 ms
limit, odd grid with 11 points per side = 0.3256 ms
limit in one dimension = 1.2500 ms
limit, squared nine-point Laplacian = 0.7031 ms
limit, Fourier biharmonic with Nyquist modes kept = 0.0513 ms
limit at spacing 0.5 nm = 0.0195 ms
limit at spacing 2.0 nm = 5.0000 ms
ripple wavelength = 40 nm
curvature coefficient nu = 4.935 nm^2/s
ripple amplitude growth time = 16.43 s
erosion time = 600 s
Euler steps at the limit = 1.920e+06
test run: steps = 400, start ripple = 1 nm
test run: start checkerboard = 1.0e-06 nm
dt = 0.31 ms: checkerboard factor = -0.9840
  final checkerboard = 1.578e-09 nm
  final ripple = 0.9925 nm
dt = 0.32 ms: checkerboard factor = -1.0480
  final checkerboard = 1.395e+02 nm
  final ripple = 0.9923 nm
grid error of ripple smoothing rate = -0.410 %
limit with curvature instability = 0.3144 ms
surface slope = 0.3
limit on uniform tilt, compact second differences = 0.3400 ms
nonlinear coefficient = 1.0 nm/s
largest drift rate / smoothing rate = 4.69e-05
false growth rate from drift, tilt effect on smoothing ignored = 6.94e-07 1/s
base temperature = 600 K, rise = 10 K
thermal barrier = 1.0 eV
B ratio after temperature rise = 1.351
limit after temperature rise = 0.2314 ms
finished without a failed check
```
